# Valley polarisation of spin-locked holes: Hartree-Fock and its limits: test program

```python
"""Valley polarisation of spin-locked holes in two dimensions.

Result under test: with parabolic bands and bare Coulomb repulsion, uniform
Hartree-Fock states switch from equal valley filling to full polarisation at
    rs = 3*pi / (8*(2 - sqrt(2))),
and correlation moves this crossing to much larger rs.
Symbols: rs = hole spacing radius in effective Bohr radii, density
n = 1/(pi rs^2); zeta = valley polarisation, 0 to 1; k = Fermi wave number of
one valley. Energies are per hole, in effective hartree unless marked eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j1
from pyscf.dft import libxc


def disc_overlap(y):
    """Shared fraction of two equal discs whose centres are 2*y radii apart."""
    return 2 / np.pi * (np.arccos(y) - y * np.sqrt(1 - y * y))


def exchange_one_valley(k, layer_length=0.0):
    """Exchange per hole by quadrature; layer_length=0 is bare Coulomb."""
    integral = quad(lambda y: disc_overlap(y) / (1 + 2 * k * layer_length * y),
                    0, 1, epsabs=1e-12)[0]
    return -k * integral


def energy_quadrature(rs, zeta, layer_length=0.0):
    """Hartree-Fock energy assembled valley by valley."""
    total = 0.0
    for fraction in ((1 + zeta) / 2, (1 - zeta) / 2):
        if fraction > 0:
            k = np.sqrt(4 * np.pi * fraction / (np.pi * rs**2))
            total += fraction * (k * k / 4
                                 + exchange_one_valley(k, layer_length))
    return total


def energy_formula(rs, zeta):
    kinetic = (1 + zeta**2) / (2 * rs**2)
    exchange = -2 * np.sqrt(2) / (3 * np.pi * rs) * (
        (1 + zeta)**1.5 + (1 - zeta)**1.5)
    return kinetic + exchange


def correlation(rs, zeta):
    """AMGB correlation energy per particle from libxc."""
    n = 1 / (np.pi * rs**2)
    rho = np.array([[n * (1 + zeta) / 2], [n * (1 - zeta) / 2]])
    value = libxc.eval_xc('LDA_C_2D_AMGB', rho, spin=1, deriv=1)[0]
    return float(np.ravel(value)[0])


def second_order_direct():
    """Direct second-order energy per particle of a one-flavour gas, k = 1.

    Sum over pairs of particle-hole excitations with opposite momentum q.
    strip = length, across q, of occupied states that q lifts out of the disc.
    """
    t, w = np.polynomial.legendre.leggauss(100)
    theta = (t + 1) * np.pi / 2
    frac = (1 - np.cos(theta)) / 2
    frac_w = w * np.pi / 2 * np.sin(theta) / 2
    s, sw = np.polynomial.legendre.leggauss(50)
    s, sw = (s + 1) / 2, sw / 2
    q_all = np.concatenate([2 * s**2, 2 / s])
    q_weight = np.concatenate([4 * s * sw, 2 / s**2 * sw])
    total = 0.0
    for q, qw in zip(q_all, q_weight):
        edges = [-q / 2, 1 - q, 1.0] if q < 2 else [-1.0, 1.0]
        x = np.concatenate([a + (b - a) * frac
                            for a, b in zip(edges[:-1], edges[1:])])
        xw = np.concatenate([(b - a) * frac_w
                             for a, b in zip(edges[:-1], edges[1:])])
        strip = 2 * (np.sqrt(np.clip(1 - x**2, 0, None))
                     - np.sqrt(np.clip(1 - (x + q)**2, 0, None)))
        cost = q * x + q * q / 2
        v = xw * strip
        total += qw / q * (v @ (1 / (cost[:, None] + cost[None, :])) @ v)
    return -total / (4 * np.pi**2)


def thermal_shift(fermi, kt):
    """Free energy per particle of an ideal 2D gas minus its T=0 value."""
    mu = fermi + kt * np.log(-np.expm1(-fermi / kt))
    top = max(mu, 0) + 40 * kt
    breaks = [mu] if mu > 0 else None
    pressure = quad(lambda e: kt * np.logaddexp(0, (mu - e) / kt), 0, top,
                    points=breaks, limit=300, epsabs=1e-13)[0]
    return mu - pressure / fermi - fermi / 2


# Kinetic energy from an explicit sum over plane waves in a large square box.
grid = np.arange(-260, 261)
k_squared = (grid[:, None]**2 + grid[None, :]**2).astype(float)
filled = k_squared[k_squared <= 250**2]
k_fermi_squared = 4 * np.pi * filled.size / (2 * np.pi)**2
assert abs(np.mean(filled / 2) / (k_fermi_squared / 4) - 1) < 1e-3

# Exchange from the real-space hole; the remote tail is averaged analytically.
cut = 200.0
hole = quad(lambda x: (j1(x) / x)**2, 1e-10, cut, limit=1000)[0]
hole += 1 / (2 * np.pi * cut**2)
assert abs(hole - 4 / (3 * np.pi)) < 1e-6
assert abs(exchange_one_valley(1.0) + hole) < 1e-6
for rs_try, zeta_try in ((0.7, 0.3), (2.0, 0.0), (5.0, 1.0)):
    assert abs(energy_quadrature(rs_try, zeta_try)
               - energy_formula(rs_try, zeta_try)) < 1e-8

# Crossing from quadrature energies against the closed form.
rs_hf = 3 * np.pi / (8 * (2 - np.sqrt(2)))
rs_numeric = brentq(lambda r: energy_quadrature(r, 1)
                    - energy_quadrature(r, 0), 1, 4)
assert abs(rs_numeric - rs_hf) < 1e-6

# The best polarisation jumps from none to full, with no partial stage.
zetas = np.linspace(0, 1, 41)
best_below = zetas[np.argmin([energy_quadrature(0.995 * rs_hf, z)
                              for z in zetas])]
best_above = zetas[np.argmin([energy_quadrature(1.005 * rs_hf, z)
                              for z in zetas])]
assert best_below == 0 and best_above == 1

# Loss of local stability, from a finite-difference curvature.
step = 0.02
rs_local = brentq(lambda r: (energy_quadrature(r, step)
                             - energy_quadrature(r, 0)) / step**2, 1, 4)
assert abs(rs_local - np.pi / np.sqrt(2)) < 1e-3

# High-density correlation penalty of polarisation: pair sum against AMGB.
direct = second_order_direct()
penalty_dense = correlation(1e-4, 1) - correlation(1e-4, 0)
assert direct < 0
assert abs(penalty_dense + direct) < 2e-3


def gap_correlated(rs):
    return (energy_formula(rs, 1) - energy_formula(rs, 0)
            + correlation(rs, 1) - correlation(rs, 0))


rs_corr = brentq(gap_correlated, 5, 38)
assert rs_corr > 5 * rs_hf

# Example: monolayer WSe2 in boron nitride, rough typical parameters.
mass, kappa = 0.45, 4.5
density = 1.0e13            # cm^-2
layer_screening = 45.0      # angstrom, in vacuum
spin_splitting = 0.45       # eV
band_gap = 2.0              # eV
gate_permittivity = 3.5     # boron nitride, out of plane
breakdown = 10.0            # MV/cm
bohr = const.physical_constants['Bohr radius'][0] * 1e10 * kappa / mass
hartree = (const.physical_constants['Hartree energy in eV'][0]
           * mass / kappa**2)


def density_cm2(rs):
    return 1e16 / (np.pi * (rs * bohr)**2)


rs_ex = 1 / np.sqrt(np.pi * density * 1e-16) / bohr
hf_u, hf_p = (hartree * energy_quadrature(rs_ex, z) for z in (0, 1))
ec_u, ec_p = (hartree * correlation(rs_ex, z) for z in (0, 1))
kin_u, kin_p = hartree / (2 * rs_ex**2), hartree / rs_ex**2
assert hf_p < hf_u and hf_p + ec_p > hf_u + ec_u
with_corr = [energy_formula(rs_ex, z) + correlation(rs_ex, z) for z in zetas]
assert np.argmin(with_corr) == 0

# Sizes of neglected effects at the example density.
layer_length = layer_screening / kappa / bohr


def gap_layer(rs):
    return (energy_quadrature(rs, 1, layer_length)
            - energy_quadrature(rs, 0, layer_length))


rs_layer = brentq(gap_layer, 1, 30)
assert rs_layer > rs_hf
fermi_u, fermi_p = 2 * kin_u, 2 * kin_p
boltzmann = const.k / const.e
cold = thermal_shift(fermi_u, 4 * boltzmann)
sommerfeld = -np.pi**2 / 6 * (4 * boltzmann)**2 / fermi_u
assert abs(cold / sommerfeld - 1) < 0.01
thermal_gap = {T: thermal_shift(fermi_p, T * boltzmann)
               - thermal_shift(fermi_u, T * boltzmann) for T in (4, 300)}
field = (const.e * density * 1e4
         / (const.epsilon_0 * gate_permittivity) * 1e-8)

print("MODEL (effective atomic units)")
print(f"HF crossing, closed form: rs = {rs_hf:.4f}")
print(f"HF crossing, quadrature: rs = {rs_numeric:.4f}")
print(f"HF energy at crossing: {energy_formula(rs_hf, 0):.4f} Ha*")
print(f"best zeta at 0.995 rs*: {best_below:.2f}")
print(f"best zeta at 1.005 rs*: {best_above:.2f}")
print(f"local instability, numeric: rs = {rs_local:.3f}")
print(f"second-order direct term d: {direct:.4f} Ha*")
print(f"AMGB Ec(1)-Ec(0), rs=0.0001: {penalty_dense:.4f} Ha*")
pen = correlation(rs_hf, 1) - correlation(rs_hf, 0)
print(f"AMGB Ec(1)-Ec(0) at rs*: {pen:.4f} Ha*")
print(f"crossing with AMGB: rs = {rs_corr:.1f}")
print(f"ratio of crossing rs, AMGB/HF: {rs_corr / rs_hf:.1f}")
print(f"ratio of crossing n, HF/AMGB: {(rs_corr / rs_hf)**2:.0f}")
print("EXAMPLE: WSe2 in boron nitride, rough inputs")
print(f"mass: {mass:.2f} electron masses; kappa: {kappa:.1f}")
print(f"hole density: {density:.1e} cm^-2")
print(f"effective Bohr radius: {bohr:.3f} angstrom")
print(f"effective hartree: {hartree:.4f} eV")
print(f"example rs: {rs_ex:.3f}")
print(f"HF critical density: {density_cm2(rs_hf):.2e} cm^-2")
print(f"  the same: {density_cm2(rs_hf) * 1e-16:.2e} angstrom^-2")
print(f"AMGB critical density: {density_cm2(rs_corr):.1e} cm^-2")
print(f"kinetic, unpolarised: {kin_u:.4f} eV")
print(f"kinetic, polarised: {kin_p:.4f} eV")
print(f"exchange, unpolarised: {hf_u - kin_u:.4f} eV")
print(f"exchange, polarised: {hf_p - kin_p:.4f} eV")
print(f"HF total, unpolarised: {hf_u:.4f} eV")
print(f"HF total, polarised: {hf_p:.4f} eV")
print(f"HF polarised - unpolarised: {hf_p - hf_u:.4f} eV")
print(f"correlation, unpolarised: {ec_u:.4f} eV")
print(f"correlation, polarised: {ec_p:.4f} eV")
print(f"HF+AMGB pol. - unpol.: {hf_p + ec_p - hf_u - ec_u:.4f} eV")
print("NEGLECTED EFFECTS at the example density")
print(f"layer screening length, vacuum: {layer_screening:.0f} angstrom")
print(f"  divided by kappa: {layer_screening / kappa:.1f} angstrom")
print(f"1/k, unpolarised: {bohr * rs_ex / np.sqrt(2):.1f} angstrom")
print(f"Rytova-Keldysh HF pol.-unpol.: {hartree * gap_layer(rs_ex):.4f} eV")
print(f"Rytova-Keldysh HF crossing: rs = {rs_layer:.2f}")
print(f"  its density: {density_cm2(rs_layer):.1e} cm^-2")
print(f"Fermi energy, unpolarised: {fermi_u:.4f} eV")
print(f"Fermi energy, polarised: {fermi_p:.4f} eV")
print(f"spin splitting, rough: {spin_splitting:.2f} eV")
print(f"polarised Fermi energy/splitting: {fermi_p / spin_splitting:.2f}")
print(f"band gap, rough: {band_gap:.1f} eV")
print(f"polarised Fermi energy/gap: {fermi_p / band_gap:.3f}")
print(f"thermal shift pol.-unpol., 4 K: {thermal_gap[4]:.1e} eV")
print(f"thermal shift pol.-unpol., 300 K: {thermal_gap[300]:.4f} eV")
print(f"gate permittivity, rough: {gate_permittivity:.1f}")
print(f"single-gate field: {field:.1f} MV/cm")
print(f"breakdown field, rough: {breakdown:.0f} MV/cm")
field_hf = field * density_cm2(rs_hf) / density
print(f"single-gate field at HF critical n: {field_hf:.1f} MV/cm")
print("verified")
```

Running it gives:

```
MODEL (effective atomic units)
HF crossing, closed form: rs = 2.0111
HF crossing, quadrature: rs = 2.0111
HF energy at crossing: -0.1748 Ha*
best zeta at 0.995 rs*: 0.00
best zeta at 1.005 rs*: 1.00
local instability, numeric: rs = 2.221
second-order direct term d: -0.1534 Ha*
AMGB Ec(1)-Ec(0), rs=0.0001: 0.1534 Ha*
AMGB Ec(1)-Ec(0) at rs*: 0.0629 Ha*
crossing with AMGB: rs = 25.5
ratio of crossing rs, AMGB/HF: 12.7
ratio of crossing n, HF/AMGB: 161
EXAMPLE: WSe2 in boron nitride, rough inputs
mass: 0.45 electron masses; kappa: 4.5
hole density: 1.0e+13 cm^-2
effective Bohr radius: 5.292 angstrom
effective hartree: 0.6047 eV
example rs: 3.372
HF critical density: 2.81e+13 cm^-2
  the same: 2.81e-03 angstrom^-2
AMGB critical density: 1.7e+11 cm^-2
kinetic, unpolarised: 0.0266 eV
kinetic, polarised: 0.0532 eV
exchange, unpolarised: -0.1077 eV
exchange, polarised: -0.1522 eV
HF total, unpolarised: -0.0811 eV
HF total, polarised: -0.0990 eV
HF polarised - unpolarised: -0.0180 eV
correlation, unpolarised: -0.0382 eV
correlation, polarised: -0.0101 eV
HF+AMGB pol. - unpol.: 0.0101 eV
NEGLECTED EFFECTS at the example density
layer screening length, vacuum: 45 angstrom
  divided by kappa: 10.0 angstrom
1/k, unpolarised: 12.6 angstrom
Rytova-Keldysh HF pol.-unpol.: 0.0045 eV
Rytova-Keldysh HF crossing: rs = 3.83
  its density: 7.8e+12 cm^-2
Fermi energy, unpolarised: 0.0532 eV
Fermi energy, polarised: 0.1064 eV
spin splitting, rough: 0.45 eV
polarised Fermi energy/splitting: 0.24
band gap, rough: 2.0 eV
polarised Fermi energy/gap: 0.053
thermal shift pol.-unpol., 4 K: 1.8e-06 eV
thermal shift pol.-unpol., 300 K: 0.0088 eV
gate permittivity, rough: 3.5
single-gate field: 5.2 MV/cm
breakdown field, rough: 10 MV/cm
single-gate field at HF critical n: 14.5 MV/cm
verified
```
